# Second moment of a nearest-neighbour d band averaged over five orbitals: test program

```python
"""Second moment of a nearest-neighbour d band.

Result under test, averaged over the five d orbitals of one atom:
    mu2 = z * (dds**2 + 2*ddp**2 + 2*ddd**2) / 5
z             number of equidistant neighbours
dds, ddp, ddd sigma, pi and delta two-centre hoppings
mu2           second moment of the local d density of states about the
              common on-site energy, in an orthonormal basis
Orbital order: xy, yz, 3z2-r2, xz, x2-y2.
Energies are in eV and lengths in angstrom unless a label says otherwise.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad
from pyscf import gto


# Rough inputs in the regime of bcc iron
lattice = 2.87
dds, ddp, ddd = -0.72, 0.48, -0.12
sds, sss, s_level = -0.70, -1.00, 3.00
crystal_splitting = 0.20
exchange_splitting = 2.00
temperature = 373.0
debye_temperature = 450.0
mass_number = 55.845

# Symmetric traceless tensors representing the real d orbitals
tensors = np.zeros((5, 3, 3))
for index, (i, j) in ((0, (0, 1)), (1, (1, 2)), (3, (0, 2))):
    tensors[index, i, j] = tensors[index, j, i] = 1 / np.sqrt(2)
tensors[2] = np.diag([-1, -1, 2]) / np.sqrt(6)
tensors[4] = np.diag([1, -1, 0]) / np.sqrt(2)


def orbital_rotation(direction):
    """Columns are bond-frame d orbitals expanded in crystal-frame ones."""
    n = np.asarray(direction, float)
    n = n / np.linalg.norm(n)
    helper = np.eye(3)[np.argmin(abs(n))]
    e1 = np.cross(helper, n)
    e1 /= np.linalg.norm(e1)
    frame = np.column_stack((e1, np.cross(n, e1), n))
    rotated = np.array([frame @ q @ frame.T for q in tensors])
    return np.einsum('aij,bij->ab', tensors, rotated)


def hopping_matrix(direction, sigma, pi, delta):
    rotation = orbital_rotation(direction)
    return rotation @ np.diag([delta, pi, sigma, pi, delta]) @ rotation.T


def moment_formula(neighbours):
    return neighbours * (dds**2 + 2 * ddp**2 + 2 * ddd**2) / 5


# Actual two-centre integrals: kinetic energy plus two nuclear attractions
def gaussian_block(direction):
    n = np.asarray(direction, float)
    n = n / np.linalg.norm(n)
    molecule = gto.M(atom=[['H', (0., 0., 0.)], ['H', tuple(3.0 * n)]],
                     basis={'H': [[2, [0.5, 1.0]]]}, unit='Bohr',
                     verbose=0, parse_arg=False, dump_input=False)
    matrix = molecule.intor('int1e_kin') + molecule.intor('int1e_nuc')
    return matrix[:5, 5:]


axial = gaussian_block([0, 0, 1])
assert np.allclose(axial, np.diag(np.diag(axial)), atol=1e-9)
assert abs(axial[0, 0] - axial[4, 4]) < 1e-9
assert abs(axial[1, 1] - axial[3, 3]) < 1e-9
g_delta, g_pi, g_sigma = axial[0, 0], axial[1, 1], axial[2, 2]
oblique_direction = np.array([2, -3, 6])
oblique = gaussian_block(oblique_direction)
predicted = hopping_matrix(oblique_direction, g_sigma, g_pi, g_delta)
assert np.allclose(oblique, predicted, atol=1e-8)
integral_trace = np.sum(oblique**2)
formula_trace = g_sigma**2 + 2 * g_pi**2 + 2 * g_delta**2
assert np.isclose(integral_trace, formula_trace, rtol=1e-7, atol=1e-10)

# Local spectral moments in clusters with arbitrary neighbour-neighbour terms
random = np.random.default_rng(17)


def cluster_moment(directions):
    size = 5 * (len(directions) + 1)
    hamiltonian = random.normal(size=(size, size))
    hamiltonian = (hamiltonian + hamiltonian.T) / 2
    hamiltonian[:5, :] = 0
    hamiltonian[:, :5] = 0
    for number, direction in enumerate(directions, 1):
        block = hopping_matrix(direction, dds, ddp, ddd)
        part = slice(5 * number, 5 * number + 5)
        hamiltonian[:5, part] = block
        hamiltonian[part, :5] = block.T
    energies, vectors = np.linalg.eigh(hamiltonian)
    return np.sum(vectors[:5]**2 * energies**2) / 5


first_vectors = np.array(list(itertools.product([-1, 1], repeat=3)))
first_vectors = first_vectors * lattice / 2
second_vectors = np.vstack((np.eye(3), -np.eye(3))) * lattice
surface_vectors = first_vectors[
    first_vectors[:, 0] + first_vectors[:, 1] < 0.1 * lattice]
fcc_vectors = np.array([v for v in itertools.product([-1, 0, 1], repeat=3)
                        if np.dot(v, v) == 2])
random_vectors = random.normal(size=(7, 3))
cluster_results = {}
for name, directions in (('bcc', first_vectors), ('fcc', fcc_vectors),
                         ('surface', surface_vectors),
                         ('random', random_vectors)):
    value = cluster_moment(directions)
    cluster_results[name] = (len(directions), value)
    assert np.isclose(value, moment_formula(len(directions)), atol=1e-10)

# Bloch Hamiltonian on a mesh; the sixth orbital is s
primitive = lattice / 2 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
reciprocal = 2 * np.pi * np.linalg.inv(primitive).T
mesh = 12
fractions = np.array(list(itertools.product(range(mesh), repeat=3))) / mesh
kpoints = fractions @ reciprocal
distance1 = np.linalg.norm(first_vectors[0])
distance2 = np.linalg.norm(second_vectors[0])
second_scale = (distance1 / distance2)**5


def bloch_hamiltonian(second=False, mixing=False, splitting=0.0):
    result = np.zeros((len(kpoints), 6, 6), complex)
    result[:, range(6), range(6)] = np.array(
        [-0.4 * splitting, -0.4 * splitting, 0.6 * splitting,
         -0.4 * splitting, 0.6 * splitting, s_level])
    shells = [(first_vectors, 1.0)]
    if second:
        shells.append((second_vectors, second_scale))
    for shell_number, (vectors, scale) in enumerate(shells):
        for vector in vectors:
            hop = np.zeros((6, 6))
            hop[:5, :5] = scale * hopping_matrix(vector, dds, ddp, ddd)
            if mixing and shell_number == 0:
                sigma_orbital = orbital_rotation(vector)[:, 2]
                hop[:5, 5] = hop[5, :5] = sds * sigma_orbital
                hop[5, 5] = sss
            phase = np.exp(1j * (kpoints @ vector))
            result += phase[:, None, None] * hop
    return result


def orbital_moments(hamiltonian):
    energies, vectors = np.linalg.eigh(hamiltonian)
    weights = abs(vectors[:, :5, :])**2
    return np.mean(np.sum(weights * energies[:, None, :]**2, axis=2), axis=0)


d_hamiltonian = bloch_hamiltonian()[:, :5, :5]
d_energies = np.linalg.eigvalsh(d_hamiltonian)
d_moments = orbital_moments(d_hamiltonian)
mu2 = np.mean(d_energies**2)
first_moment = np.mean(d_energies)
assert abs(first_moment) < 1e-10
assert np.isclose(mu2, moment_formula(8), atol=1e-10)
eg_formula = 8 * (2 * ddp**2 + ddd**2) / 3
t2g_formula = 8 * (dds**2 / 3 + 2 * ddp**2 / 9 + 4 * ddd**2 / 9)
assert np.allclose(d_moments[[2, 4]], eg_formula, atol=1e-10)
assert np.allclose(d_moments[[0, 1, 3]], t2g_formula, atol=1e-10)

# Neglected electronic terms, first separately and then together
second_added = np.mean(orbital_moments(bloch_hamiltonian(second=True))) - mu2
mixing_added = np.mean(orbital_moments(bloch_hamiltonian(mixing=True))) - mu2
crystal_added = np.mean(orbital_moments(
    bloch_hamiltonian(splitting=crystal_splitting))) - mu2
assert np.isclose(second_added, moment_formula(6) * second_scale**2)
assert np.isclose(mixing_added, 8 * sds**2 / 5)
assert np.isclose(crystal_added, 6 * crystal_splitting**2 / 25)
combined = np.mean(orbital_moments(bloch_hamiltonian(
    second=True, mixing=True, splitting=crystal_splitting)))
assert np.isclose(combined, mu2 + second_added + mixing_added + crystal_added)
spin_spectrum = np.concatenate((d_energies - exchange_splitting / 2,
                                d_energies + exchange_splitting / 2))
exchange_added = np.var(spin_spectrum) - mu2
assert np.isclose(exchange_added, exchange_splitting**2 / 4)

# Debye displacement variance per axis; neighbouring motions uncorrelated
mass = mass_number * constants.atomic_mass
omega_debye = constants.k * debye_temperature / constants.hbar


def displacement_integrand(x):
    argument = x * debye_temperature / (2 * temperature)
    return 3 * x / np.tanh(argument)


debye_integral = quad(displacement_integrand, 0, 1)[0]
atom_variance = constants.hbar / (2 * mass * omega_debye) * debye_integral
atom_variance /= constants.angstrom**2
relative_variance = 2 * atom_variance
nodes, weights = np.polynomial.hermite_e.hermegauss(14)
weights = weights / weights.sum()
x, y, z = np.meshgrid(nodes, nodes, nodes, indexing='ij')
weight3 = np.einsum('i,j,k->ijk', weights, weights, weights)
spread = np.sqrt(relative_variance)
radius = np.sqrt((spread * x)**2 + (spread * y)**2
                 + (distance1 + spread * z)**2)
thermal_ratio = np.sum(weight3 * (distance1 / radius)**10)
thermal_leading = 1 + 45 * relative_variance / distance1**2
# The next term of the displacement expansion sets the tolerance
next_term = 1485 * (relative_variance / distance1**2)**2
assert abs(thermal_ratio - thermal_leading) < 1.2 * next_term

rms_width = np.sqrt(mu2)
rectangular_width = np.sqrt(12 * mu2)
hartree = constants.value('Hartree energy in eV')
surface_ratio = np.sqrt(cluster_results['surface'][1] / mu2)
assert np.isclose(surface_ratio, np.sqrt(6 / 8))


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


print('Gaussian d-orbital integral test')
show('sigma integral', g_sigma, 'hartree', 6)
show('pi integral', g_pi, 'hartree', 6)
show('delta integral', g_delta, 'hartree', 6)
show('sum of 25 squared oblique integrals', integral_trace, 'hartree^2', 8)
show('sigma^2 + 2 pi^2 + 2 delta^2', formula_trace, 'hartree^2', 8)
print('Rough bcc iron-like example')
show('lattice parameter', lattice, 'angstrom', 2)
show('first-neighbour distance', distance1, 'angstrom', 3)
show('dds', dds, 'eV', 2)
show('ddp', ddp, 'eV', 2)
show('ddd', ddd, 'eV', 2)
show('squared-hopping sum per bond', 5 * moment_formula(1), 'eV^2')
show('first moment from bands', abs(first_moment), 'eV')
show('second moment from bands', mu2, 'eV^2')
show('second moment from formula', moment_formula(8), 'eV^2')
show('eg orbital moment', d_moments[2], 'eV^2')
show('t2g orbital moment', d_moments[0], 'eV^2')
show('rms width', rms_width, 'eV')
show('rectangular-band width', rectangular_width, 'eV')
show('rectangular-band width', rectangular_width / hartree, 'hartree')
show('band extent on k mesh', np.ptp(d_energies), 'eV')
for name, (count, value) in cluster_results.items():
    show(f'{name} cluster, z={count}, second moment', value, 'eV^2')
show('(110) surface/bulk rms-width ratio', surface_ratio)
print('Neglected effects, rough inputs')
show('second-neighbour distance', distance2, 'angstrom', 3)
show('second/first hopping ratio', second_scale)
show('second-neighbour addition', second_added, 'eV^2')
show('second-neighbour addition / mu2', 100 * second_added / mu2, '%', 1)
show('s-d hopping', sds, 'eV', 2)
show('s-s hopping', sss, 'eV', 2)
show('s level above d level', s_level, 'eV', 2)
show('s-d addition', mixing_added, 'eV^2')
show('s-d addition / mu2', 100 * mixing_added / mu2, '%', 1)
show('crystal splitting', crystal_splitting, 'eV', 2)
show('crystal-field addition', crystal_added, 'eV^2')
show('combined d moment, these three included', combined, 'eV^2')
show('combined d rms width', np.sqrt(combined), 'eV')
show('exchange splitting', exchange_splitting, 'eV', 2)
show('pooled-spin exchange addition', exchange_added, 'eV^2')
show('temperature', temperature, 'K', 0)
show('Debye temperature', debye_temperature, 'K', 0)
show('relative displacement rms per axis', spread, 'angstrom')
show('thermal moment ratio, quadrature', thermal_ratio)
show('thermal moment ratio, leading order', thermal_leading)
print('ALL CHECKS PASSED')
```

Output:

```
Gaussian d-orbital integral test
sigma integral: 0.253452 hartree
pi integral: -0.084502 hartree
delta integral: -0.031524 hartree
sum of 25 squared oblique integrals: 0.08050627 hartree^2
sigma^2 + 2 pi^2 + 2 delta^2: 0.08050627 hartree^2
Rough bcc iron-like example
lattice parameter: 2.87 angstrom
first-neighbour distance: 2.485 angstrom
dds: -0.72 eV
ddp: 0.48 eV
ddd: -0.12 eV
squared-hopping sum per bond: 1.0080 eV^2
first moment from bands: 0.0000 eV
second moment from bands: 1.6128 eV^2
second moment from formula: 1.6128 eV^2
eg orbital moment: 1.2672 eV^2
t2g orbital moment: 1.8432 eV^2
rms width: 1.2700 eV
rectangular-band width: 4.3993 eV
rectangular-band width: 0.1617 hartree
band extent on k mesh: 4.4800 eV
bcc cluster, z=8, second moment: 1.6128 eV^2
fcc cluster, z=12, second moment: 2.4192 eV^2
surface cluster, z=6, second moment: 1.2096 eV^2
random cluster, z=7, second moment: 1.4112 eV^2
(110) surface/bulk rms-width ratio: 0.8660
Neglected effects, rough inputs
second-neighbour distance: 2.870 angstrom
second/first hopping ratio: 0.4871
second-neighbour addition: 0.2870 eV^2
second-neighbour addition / mu2: 17.8 %
s-d hopping: -0.70 eV
s-s hopping: -1.00 eV
s level above d level: 3.00 eV
s-d addition: 0.7840 eV^2
s-d addition / mu2: 48.6 %
crystal splitting: 0.20 eV
crystal-field addition: 0.0096 eV^2
combined d moment, these three included: 2.6934 eV^2
combined d rms width: 1.6412 eV
exchange splitting: 2.00 eV
pooled-spin exchange addition: 1.0000 eV^2
temperature: 373 K
Debye temperature: 450 K
relative displacement rms per axis: 0.0999 angstrom
thermal moment ratio, quadrature: 1.0768
thermal moment ratio, leading order: 1.0727
ALL CHECKS PASSED
```
